# Holding or freeing the band density in subgap trap fits

A fit of subgap traps to a transistor's transfer curve can report a trap depth with a narrow error bar, although the absolute value of that depth was set by an input the curve never tested. In the example below, doubling the assumed conduction-band density of states moves the fitted depth by 19 meV and leaves the fit equally good. If that density is released as a further fit parameter, the depth can take any value over a wide range at no cost.

The setting concerned is the effective density of states \(N_C\) of the conduction band, often entered as an effective mass. Device-level electronic-structure solvers, which couple a density of states to the Poisson equation, need it as an input, and a fit may hold it or free it. A companion choice is the range of gate voltages. This guide derives what each choice does.

## The model behind the setting

An n-channel film of thickness \(t\) and permittivity \(\varepsilon\) lies on a gate insulator of capacitance \(C\) per area. Let \(x\) run from the insulator to the back surface. Energies are in eV, so a potential in volts has the same number. Write \(\tau=k_BT/q\), with \(q>0\), and let \(u=E_F-E_C\) be the local Fermi level relative to the band edge.

Free electrons obey Boltzmann statistics, \(n_f=N_Ce^{u/\tau}\), which needs \(u\) to stay a few \(\tau\) below zero. Measured from the edge, the trap density is

\[
g(E)=N_Te^{E/E_t}+\frac{N_G}{s\sqrt{2\pi}}\,e^{-(E+D)^2/2s^2},
\]

with the first term cut off at \(E=0\). The traps are acceptors: negative when filled, neutral when empty.

**Tail occupation.** First extend the tail over all energies. With \(y=(E-u)/\tau\) and \(a=\tau/E_t\),

\[
\int_{-\infty}^{\infty}\frac{N_Te^{E/E_t}}{1+e^{(E-u)/\tau}}dE
=N_T\tau e^{u/E_t}K,\qquad K=\int_{-\infty}^{\infty}\frac{e^{ay}}{1+e^y}dy .
\]

The integral converges for \(0<a<1\), that is, for \(E_t>\tau\). Close the contour along the line \(\mathrm{Im}\,y=2\pi\), where the integrand is multiplied by \(e^{2\pi ia}\). The enclosed pole at \(y=i\pi\) has residue \(-e^{i\pi a}\), so

\[
K(1-e^{2\pi ia})=-2\pi i\,e^{i\pi a}
\quad\Rightarrow\quad K=\frac{\pi}{\sin\pi a}.
\]

Now remove the part above the edge. There \(E>0>u\), so the occupation is \(e^{(u-E)/\tau}\) to leading order, and the excess is

\[
N_Te^{u/\tau}\int_0^\infty e^{-E(1/\tau-1/E_t)}dE=cN_Te^{u/\tau},
\qquad c=\frac{\tau E_t}{E_t-\tau}.
\]

The next correction is of order \(e^{2u/\tau}\). The total electron density is therefore

\[
n(u)=Ae^{u/\tau}+Be^{u/E_t}+n_G(u+D),
\]
\[
A=N_C-cN_T,\qquad B=\frac{\pi\tau N_T}{\sin(\pi\tau/E_t)},
\]

where the Gaussian term, with \(E=-D+sz\), is

\[
n_G(u+D)=N_G\int\frac{e^{-z^2/2}}{\sqrt{2\pi}}\,
\frac{dz}{1+e^{(sz-D-u)/\tau}} .
\]

It depends on \(u\) and \(D\) through their sum.

**Film and gate.** Let \(\psi\) be the electrostatic potential and \(v\) the local channel potential, which lowers the electron Fermi level. Then \(u=\psi-v\), up to a constant absorbed in the offset \(V_0\). Variation along the channel is slow compared with that across the film, so

\[
u''=\frac{q}{\varepsilon}n(u),\qquad u'(t)=0,
\]
\[
-\varepsilon u'(0)=C(V-V_0-u_s),\qquad V=V_G-v,\quad u_s=u(0).
\]

The sign is positive because electrons have negative charge and \(\psi''=-\rho/\varepsilon\). The last condition equates the displacement in the film to that in the insulator. Integrating the first equation over the film gives the charge balance \(C(V-V_0-u_s)=q\int_0^t n\,dx\).

**Current.** Drift and diffusion together are driven by the slope of the Fermi level, so at distance \(y\) along a channel of width \(W\) and length \(L\), \(I=W\mu Q_f\,dv/dy\), with \(Q_f=q\int_0^t n_f\,dx\). Since \(v\) enters the film problem only through \(V_G-v\), integration over \(y\) gives

\[
I(V_G)=\frac WL\,\mu\int_0^{V_D}Q_f(V_G-v)\,dv .
\]

The mobility \(\mu\) is taken as constant.

## Why a free band density removes the trap depth

Move the band edge up by \(\delta\), leaving the electrons where they are. The same physical state is then described by \(u^*=u-\delta\). We ask whether new parameters, marked by stars, can give the same density and current.

1. The Gaussian term is unchanged if \(u^*+D^*=u+D\), so \(D^*=D+\delta\).
2. The tail term is unchanged if \(B^*e^{-\delta/E_t}=B\). At fixed \(E_t\), \(B\) is proportional to \(N_T\), so \(N_T^*=N_Te^{\delta/E_t}\).
3. The remaining exponential is unchanged if \(A^*=Ae^{\delta/\tau}\). Since \(N_C^*=A^*+cN_T^*\),

\[
N_C^*=(N_C-cN_T)e^{\delta/\tau}+cN_Te^{\delta/E_t}.
\]

4. A constant shift leaves \(u''\) and \(u'\) alone. The gate condition contains \(V_0+u_s\), which is unchanged if \(V_0^*=V_0+\delta\).
5. The current contains \(\mu N_Ce^{u/\tau}\), which is unchanged if \(\mu^*N_C^*=\mu N_Ce^{\delta/\tau}\).

With \(E_t,N_G,s\) kept, all conditions are met for every \(V_G\) and \(v\). The transfer curve is therefore the same along a one-parameter family of devices. Within this model, neither more points nor lower noise can select one member. The curve locates the trap relative to the term \(Ae^{u/\tau}\), which is close to the free-electron density when \(cN_T\ll N_C\); converting that into a distance from the band edge requires \(N_C\).

Fermi statistics breaks the symmetry, because a degenerate band is no longer a pure exponential. The first correction to the free density is

\[
n_f=N_C\left(e^{u/\tau}-\frac{e^{2u/\tau}}{2^{3/2}}+\dots\right),
\]

so information about the absolute edge could come from data where \(e^{u/\tau}\) is not small.

## What a profile likelihood shows

Let the errors of \(\ln I\) be independent and Gaussian with known standard deviation \(\sigma\). Up to a constant, minus twice the log-likelihood is

\[
\chi^2(\theta)=\sum_i\left[\frac{\ln I_i^{\rm data}-\ln I_i^{\rm model}(\theta)}{\sigma}\right]^2 .
\]

The profile of \(\theta_j\) is the minimum of \(\chi^2\) over all other free parameters, with \(\theta_j\) held. Near the best fit, neglecting curvature of the model, the rise is \(\Delta\chi^2=d^{T}Hd\), where \(d\) is the displacement, \(H=S^TS\) and \(S_{ij}=\sigma^{-1}\partial\ln I_i/\partial\theta_j\). Split \(d\) into the held part \(a\) and the rest \(\eta\):

\[
\Delta\chi^2=H_{jj}a^2+2a\,H_{j\eta}\eta+\eta^TH_{\eta\eta}\eta .
\]

Setting the derivative with respect to \(\eta\) to zero gives \(\eta=-aH_{\eta\eta}^{-1}H_{\eta j}\). Insertion gives

\[
\Delta\chi^2_p=a^2\left(H_{jj}-H_{j\eta}H_{\eta\eta}^{-1}H_{\eta j}\right)
=\frac{a^2}{(H^{-1})_{jj}},
\]

the last step being the block formula for an inverse. Since \((H^{-1})_{jj}\) is the variance of the fitted \(\theta_j\), the rise at the true value is the square of a unit normal variable. It stays below \(1.96^2=3.84\) with 95% probability. A profile that never reaches 3.84 is open: the data do not bound that parameter on that side.

If \(H\) has a null vector with a nonzero component along \(\theta_j\), the other parameters can follow that vector and the local rise is zero. The edge shift is such a vector when \(N_C\) is free, and its depth component is not zero.

**Computing the slopes.** Divide the film into cells of width \(w_i\) around nodes a distance \(h_i\) apart. For an inner node,

\[
F_i=\frac{u_{i+1}-u_i}{h_i}-\frac{u_i-u_{i-1}}{h_{i-1}}-\frac q\varepsilon w_in(u_i)=0 .
\]

At the front node the second term is replaced by \(+(C/\varepsilon)(V-V_0-u_0)\); at the back node the first is absent. Newton's method solves \(J\Delta u=-F\) with the tridiagonal matrix \(J=\partial F/\partial u\). Because \(F=0\) at the solution for any parameters, differentiation gives

\[
J\frac{\partial u}{\partial\theta_j}=-\frac{\partial F}{\partial\theta_j},
\]

so each slope costs one more solution with the same matrix. The chain rule through \(Q_f\) then gives \(S\).

## The voltage window: two ways to lose the peak

**The trap is already full.** Suppose the sweep starts where every Gaussian state is occupied. Then \(n=n_m+N_G\), where \(n_m\) holds the mobile and tail electrons, and the charge balance becomes

\[
C\left[V-\left(V_0+\frac{qtN_G}{C}\right)-u_s\right]=q\int_0^tn_m\,dx .
\]

Here the trap acts as a gate offset. It is not a perfect one, because \(N_G\) also bends the bands through \(u''\). If the trap charge dominates the bending, integrating \(u''=qN_G/\varepsilon\) from the back gives \(u'=-qN_G(t-x)/\varepsilon\), and then

\[
u(x)=u_s-\frac{qN_G}{\varepsilon}\left(tx-\frac{x^2}{2}\right).
\]

The average drop below \(u_s\) is \((qN_G/\varepsilon)(t^2/2-t^2/6)=qN_Gt^2/3\varepsilon\). Relative to the offset, this is \(Ct/3\varepsilon\), which is small for a thin film on a thick insulator. Separating \(N_G\) from \(V_0\) then rests on this weak bending and on any incomplete filling.

**The trap is never reached.** If the Fermi level stays well below the peak, each occupation is \(e^{(u-E)/\tau}\). Completing the square in the Gaussian average gives

\[
n_G\simeq N_G\,e^{D/\tau+s^2/2\tau^2}\,e^{u/\tau}.
\]

The energies that carry this average are centred at \(-D-s^2/\tau\) with width \(s\), and the Fermi level must lie several \(\tau\) below them. The trap then adds to the coefficient \(A\). At most the product \(N_Ge^{D/\tau+s^2/2\tau^2}\) can be found, not its three factors.

A useful sweep therefore carries the Fermi level through the peak.

## A worked device

The example takes round values in the rough regime of amorphous In-Ga-Zn-O: \(t=30\) nm, relative permittivity 10, 100 nm of silicon dioxide, 300 K, \(W/L=10\) and \(V_D=0.1\) V. A mass of 0.34 electron masses gives \(N_C=4.98\times10^{18}\) cm⁻³, and \(\tau=25.85\) meV. The synthetic curve has 31 points from 0 to 3 V with 3% noise in current. The offset a full trap produces is

\[
\frac{qtN_G}{C}=\frac{(1.602\times10^{-19})(3\times10^{-6})(5\times10^{16})}{3.453\times10^{-8}}\ \mathrm V=0.70\ \mathrm V,
\]

so the peak occupies a good part of the sweep.

**With \(N_C\) held,** the best fit has \(\chi^2=17.2\) for \(31-7=24\) degrees of freedom. All seven profiles close. The limits are interpolated between profile points about one standard error apart, so their last digit is approximate:

| Parameter | True | Best | 95% interval |
|---|---|---|---|
| \(N_T\) (10¹⁹ cm⁻³ eV⁻¹) | 1.0 | 1.14 | 0.52–3.4 |
| \(E_t\) (meV) | 60 | 59 | 47–77 |
| \(N_G\) (10¹⁶ cm⁻³) | 5.0 | 5.0 | 4.1–5.6 |
| \(D\) (meV) | 350 | 352 | 346–365 |
| \(s\) (meV) | 50 | 50 | 42–56 |
| \(V_0\) (V) | 0.50 | 0.50 | 0.49–0.52 |
| \(\mu\) (cm²/Vs) | 12 | 12.7 | 9.6–25 |

The peak is well determined, but the tail density is uncertain by a factor of about 7 from end to end. Closed does not mean narrow.

The singular vectors of \(S\) show which combinations are weak. With logarithms for densities, widths and mobility, and with \(D\) and \(V_0\) in units of \(\tau\), the weakest direction has a standard error of 0.63 and the strongest 0.0012. These figures depend on the chosen units; the profiles do not. Along the weakest direction \(N_T\), \(V_0\) and \(\mu\) rise together while \(E_t\) falls, with \(\ln N_T\) the largest component, 0.79. This direction alone gives \(\ln N_T\) a standard error of \(0.789\times0.627=0.49\).

Linear error bars are not enough here. For \(\ln\mu\) the same direction, with component 0.35, gives at least \(1.96\times0.35\times0.63=0.43\) on both sides. The profile reaches \(\ln(25.39/12.70)=0.69\) upward and only about 0.3 downward. The asymmetry comes from curvature of the model, which the profile retains.

The 3.84 rule was tested for the depth on 40 fresh noisy curves: the true value lay inside the interval in 39. This supports the rule for \(D\) in this device, within the limited precision of 40 trials.

**With \(N_C\) free,** the depth was held 25 and 50 meV above and below its best value and everything else was refitted. The largest change in \(\chi^2\) was \(5\times10^{-9}\). The profile is flat over a 100 meV span, where the fit with \(N_C\) held gave an interval 19 meV wide. At the lower end of that span the shifted edge lies only about 0.02 eV above the front Fermi level at 3 V, so Boltzmann statistics is no longer accurate there and the exact flatness is a property of the model.

**With \(N_C\) held at twice its value,** the depth must move by the \(\delta\) that doubles \(N_C^*\). From the best fit, \(c=0.0463\) eV, so \(cN_T=0.525\times10^{18}\) cm⁻³ and \(A=4.45\times10^{18}\) cm⁻³. For \(\delta=18.85\) meV,

\[
4.45\,e^{0.729}+0.525\,e^{0.322}=9.23+0.72=9.95,
\]

in units of 10¹⁸ cm⁻³, which is \(2\times4.975\). The refit moved by the same 18.85 meV. The mobility changes by \(e^{0.729}/2=1.037\), from 12.7 to 13.2 cm²/Vs. The good agreement of the mobility with its old value therefore gives no warning that the depth has moved.

For a small error in \(N_C\), differentiating \(\ln N_C^*\) at \(\delta=0\) gives

\[
\delta\simeq\frac{\Delta\ln N_C}{(A/\tau+cN_T/E_t)/N_C}.
\]

The denominator is 36 eV⁻¹ here. Since \(N_C\propto m^{3/2}\), a mass 10% too large gives \(\Delta\ln N_C=0.143\) and a depth 4 meV too large.

**A late window** keeps the 15 points from 1.6 V upward, with \(N_C\) held. Raising \(N_G\) by 20% changes \(\ln I\) by up to 0.53. Lowering \(V_0\) by \(0.2\times0.70=0.14\) V cancels all but 0.03 of this. The ratio of the two maxima, 0.06, is of the same order as the estimate \(Ct/3\varepsilon=0.039\), but the calculation does not separate bending from incomplete filling.

Refitting the other parameters removes nearly all that is left. For noise-free curves weighted as if they had 3% noise, the rise in \(\chi^2\) is:

| \(N_G\) held at (cm⁻³) | Full window | Late window |
|---|---|---|
| \(1.0\times10^{14}\) | 2257 | \(4\times10^{-4}\) |
| \(2.5\times10^{16}\) | 60 | \(2\times10^{-7}\) |
| \(1.0\times10^{17}\) | 454 | \(8\times10^{-7}\) |
| \(2.0\times10^{17}\) | 1224 | \(4\times10^{-6}\) |

The late window cannot distinguish a nearly absent trap from one four times too dense. These rises scale as \(1/\sigma^2\), because a common \(\sigma\) does not move the minimum. To exclude even \(10^{14}\) cm⁻³ at the 3.84 level, the noise would have to fall by \(\sqrt{3.84/(4.0\times10^{-4})}\approx100\), to about 0.03%.

The data and the fits share one film mesh, so mesh error does not appear in these intervals. It was tested separately against integration from the back surface with a directly summed density of states. At 1 and 3 V the free charge agreed to 0.1%, small beside the noise.

## Where real devices depart from the model

A mobility near 10 cm²/Vs and a permittivity near 10 are typical rough values for amorphous In-Ga-Zn-O; extracted trap parameters vary widely with processing. The lowest current in the example, \(2\times10^{-14}\) A, is optimistic: leakage and instrument noise can hide it, and 3% precision there should not be assumed. Losing those points can remove much of the evidence for the trap.

Constant mobility is a weak assumption, since transport in disordered films can improve as the states fill. If the true mobility rises linearly by 10% between 0 and 3 V, the constant-mobility fit to a noise-free curve gives a depth 3.9 meV too large, a tail density 12% too high and a mobility 19% above its zero-voltage value. Its \(\chi^2\) is only 0.005, so fit quality would not reveal the error.

Degeneracy matters less. At 3 V the front value is \(u_s=-0.067\) eV, so \(e^{u_s/\tau}=0.076\) and the Fermi correction is \(0.076/2^{3/2}=2.7\%\) of the local free density. Fitting a noise-free curve that includes this order shifts the depth by \(-0.4\) meV and the tail density by \(-2\%\), with \(\chi^2\) below 0.001. The departure from Boltzmann statistics is thus absorbed by the fitted parameters. For values of \(N_C\) near the one used here, this sweep offers no practical way to fix the edge from it; a much smaller \(N_C\), which would make the band strongly degenerate, was not tested.

Confinement was not included in any of the fits. With the front field of 0.10 MV/cm at 3 V, a triangular well has its lowest level at 52 meV, twice \(\tau\). Screening weakens the field away from the interface, so the actual level is lower, about 45 meV in the classical potential with hard walls. Summing the subbands of that potential, without self-consistency, gives a free sheet density 0.88 of the classical one at 0 V and 0.64 at 3 V. A classical fit to a noise-free curve scaled in this way returns a depth about 14 meV too small and about half the mobility, with \(\chi^2\approx0.1\). This is a rough estimate, but it is larger than the mobility and degeneracy effects and comparable to the 19 meV interval for the depth. A contact resistance of 5 kΩ would take 1.3% of \(V_D\) at the top current. Uniform donors of \(10^{16}\) cm⁻³ shift the gate offset by 0.14 V, so the fitted \(V_0\) should not be read as a flat-band voltage.

## Choosing the setting

Hold \(N_C\) at an independently justified value when a trap depth is wanted, and quote that value with the depth. The profile interval is conditional on it: add the uncertainty from the formula for \(\delta\) as a separate contribution. Freeing \(N_C\) is useful as a diagnostic, but a transfer curve taken at one temperature in the Boltzmann regime cannot measure the band density or the absolute depth. Curves at several temperatures could add information, because the shift of \(N_C\) depends on \(\tau\), for example when the form of \(N_C(T)\) is known and the trap parameters and \(V_0\) do not change with temperature.

If \(N_C\) is unknown, report quantities that the edge shift leaves alone: \(E_t\), \(N_G\), \(s\), and the difference \(D-V_0\). They still need closed profiles of their own. Two samples with the same true \(N_C\), fitted with the same wrong value, have nearly the same depth error if \(cN_T\ll N_C\) in both, since then \(\delta\simeq\tau\,\Delta\ln N_C\). This error nearly cancels in their depth difference, but the statistical errors of both fits remain.

Begin the sweep while the peak is still mostly empty, as far as leakage permits, and continue well beyond its filling, until free electrons hold a clear share of the film charge. While that share is negligible, the condition on \(A\) in step 3 of the edge shift has no effect, so changes in \(N_T\), \(V_0\) and \(\mu\) can hide a shift of the depth even with \(N_C\) held. If only late data exist, leave \(N_G\) undetermined. An independent value of \(V_0\) is not enough, because a refitted tail can take up much of the trap charge. If the tail is known as well, an error \(\Delta V_0\) enters as about \(C\Delta V_0/qt\), or \(7\times10^{15}\) cm⁻³ for 0.1 V in this device, in addition to the uncertainty of the combined offset. Even then \(N_G\) is only weakly bounded from above unless the peak width is known: with the tail and \(V_0\) exact, a density 20% too high fits the noise-free late curve with a rise of 0.7 when the width grows to 0.2 eV. The full values are in the numerical output.

## Values computed for the example and the checks

```
kT = 25.85 meV at 300 K; N_C = 4.975e+18 cm^-3 (mass 0.34 m_e)
film 30 nm, rel. permittivity 10; SiO2 100 nm, 3.9
gate capacitance = 34.53 nF/cm2; W/L = 10; V_D = 0.1 V
data: 31 points, V_G 0.0 to 3.0 V, noise 3 %
true current: 2.267e-14 A at lowest, 2.594e-07 A at highest V_G
u at V_G = 3 V: front -0.0666 eV, back -0.1720 eV
max relative occupation error = 2.3e-04
film solver vs shooting, ln free charge = 9.3e-04
channel integral error in ln I = 6.6e-08
max relative sensitivity error = 8.5e-08
edge shift +-0.05 eV: max change of ln I = 5.4e-12
N_C free: two smallest singular values = 3.0e-12, 1.897
overlap of null vector with predicted tangent = 1.00000000
chi2: best 17.201, truth 27.765, blind start 17.201
profile intervals (N_C given): true | best | lower | upper
  N_T (cm^-3 eV^-1): 1e+19 | 1.135e+19 | 5.163e+18 | 3.427e+19
  E_t (eV): 0.06 | 0.0586 | 0.04661 | 0.07705
  N_G (cm^-3): 5e+16 | 5e+16 | 4.131e+16 | 5.637e+16
  D (eV): 0.35 | 0.3521 | 0.3463 | 0.3649
  s (eV): 0.05 | 0.05025 | 0.0423 | 0.0558
  V0 (V): 0.5 | 0.5013 | 0.4891 | 0.5197
  mu (cm2/Vs): 12 | 12.7 | 9.616 | 25.39
weakest direction (lnN_T,lnE_t,lnN_G,D/kT,ln s,V0/kT,ln mu):
  -0.789 0.219 -0.122 -0.153 -0.090 -0.398 -0.352
std. error along weakest 0.6271, strongest 0.001159
N_C free, depth moved (eV): chi2 rise
  -0.050: 8.8e-10; -0.025: 4.9e-09; +0.025: -4.6e-10; +0.050: -1.1e-09
N_C doubled: D shift fitted 18.85, predicted 18.85 meV
N_C doubled: fitted mu = 13.166 cm2/Vs
coverage of 3.84 rule for D = 0.975 in 40 data sets
mean likelihood-ratio statistic = 0.799
trap sheet voltage q t N_G/C = 0.6960 V
late window: 15 points from V_G = 1.6 V
N_G +20 %: max ln I change 0.5278, with V0 shifted 0.0306
noise-free chi2 rise, log10 N_G: full window | late window
  14.0: 2257 | 0.0004044
  15.0: 2119 | 0.0002611
  16.0: 947.4 | 2.14e-07
  16.4: 60.39 | 1.594e-07
  17.0: 454.2 | 7.821e-07
  17.3: 1224 | 3.675e-06
neglected effects:
  Fermi statistics: D shift -0.39 meV, N_T x 0.976, mu x 0.982, chi2 0.000
  10 % mobility rise: D shift 3.89 meV, N_T x 1.119, mu x 1.194, chi2 0.005
  contact of 5 kOhm: 1.297 % of V_D at top current
  front field 0.1001 MV/cm; triangular-well level 52.4 meV
  insulator field at V_G = 3 V: 0.257 MV/cm
  donors of 1e16 cm^-3: gate offset 0.1392 V
  dissipated power at top current: 25.94 nW
```
